# Multiloop flow from the parquet equations, and what one loop keeps: a numerical check

```python
# Multiloop flow from the parquet equations (parquet approximation, PA: R = Gamma0).
# Action S = -cb G0^-1 c - 1/4 Gamma0[1',2',1,2] cb1' cb2' c2 c1, G = -<c cb>, G^-1 = G0^-1 - Sigma.
# PA: Gamma = Gamma0 + sum_r gam_r, gam_r = I_r P_r Gamma, I_r = Gamma - gam_r (r = a,p,t),
#     Sigma = L(Gamma0 + Gamma0 P_p Gamma, G), L(A,X)[1',1] = -A[1',2',1,2] X[2,2'].
# Under test (d = derivative in the cutoff s, which sits only in G0):
#   d gam_r = Gam dP Gam + dI P Gam + Gam P dI P Gam + Gam P dI, and its loop expansion;
#   d Sigma = L(Gam,S) + tb + L(Gam, G tb G), tb = L(C_a + C_p, G), C = centre terms;
#   one loop = derivative of gam_r at fixed I_r, so nested diagrams are only partly kept.
# Independent roads: Berezin integration, complex-step / finite differences of solved PA.
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from types import SimpleNamespace as NS

EV = physical_constants['Hartree energy in eV'][0]
nrm = np.linalg.norm
PERM = {'a': (0, 3, 1, 2), 'p': (0, 1, 2, 3), 't': (1, 3, 0, 2)}
INV = {r: tuple(np.argsort(p)) for r, p in PERM.items()}

def to(A, r):
    n = A.shape[0]
    return A.transpose(PERM[r]).reshape(n*n, n*n)

def back(M, r):
    n = int(round(np.sqrt(M.shape[0])))
    return M.reshape(n, n, n, n).transpose(INV[r])

def pair(X, Y, real):
    n2 = X.shape[0]**2
    ph = np.einsum('ab,cd->dabc', X, Y).reshape(n2, n2)
    pp = 0.5*np.einsum('ab,cd->acbd', X, Y).reshape(n2, n2)
    if real:  # purely imaginary propagators give real bubbles
        assert nrm(ph.imag) <= 1e-10*nrm(ph)
        ph, pp = ph.real, pp.real
    return {'a': ph, 'p': pp, 't': -ph}

def dpair(G, Gd, real):
    A, B = pair(Gd, G, real), pair(G, Gd, real)
    return {r: A[r] + B[r] for r in 'apt'}

def loop(A, X):
    return -np.einsum('abcd,db->ac', A, X)

def props(m, s, Sig):
    G0 = m.G0(s)
    one = np.eye(len(G0))
    left = np.linalg.inv(one - G0 @ Sig)
    return left @ G0, left @ m.dG0(s) @ np.linalg.inv(one - Sig @ G0)

def parquet(m, s, its, mix):
    gam = {r: np.zeros_like(m.V) for r in 'apt'}
    Sig = np.zeros_like(m.G0(s))
    for _ in range(its):
        G = props(m, s, Sig)[0]
        P = pair(G, G, m.real)
        Gam = m.V + sum(gam.values())
        new = {r: back(to(Gam - gam[r], r) @ P[r] @ to(Gam, r), r) for r in 'apt'}
        Sn = loop(m.V + back(to(m.V, 'p') @ P['p'] @ to(Gam, 'p'), 'p'), G)
        diff = np.array([new[r] - gam[r] for r in 'apt'])
        dS = Sn - Sig
        gam = {r: gam[r] + mix*(new[r] - gam[r]) for r in 'apt'}
        Sig = Sig + mix*dS
    assert nrm(diff.real) < 1e-12*nrm(Gam.real) and nrm(dS) < 1e-11*nrm(Sig)
    if np.iscomplexobj(Gam):
        assert nrm(diff.imag) < 1e-11*nrm(Gam.imag)
    return m.V + sum(gam.values()), gam, Sig

def multiloop(Gam, G, Gd, lmax, tol, real):
    P, Pd = pair(G, G, real), dpair(G, Gd, real)
    Gm = {r: to(Gam, r) for r in 'apt'}
    GP = {r: Gm[r] @ P[r] for r in 'apt'}
    PG = {r: P[r] @ Gm[r] for r in 'apt'}
    cur = {r: back(Gm[r] @ Pd[r] @ Gm[r], r) for r in 'apt'}
    terms, left_prev, centre = [cur], None, np.zeros_like(Gam)
    sizes = [sum(nrm(v) for v in cur.values())]
    for _ in range(2, lmax + 1):
        tot = cur['a'] + cur['p'] + cur['t']
        new, left, size = {}, {}, 0.0
        for r in 'apt':
            dI = to(tot - cur[r], r)
            left[r] = dI @ PG[r]
            M = left[r] + GP[r] @ dI
            if left_prev is not None:
                c = GP[r] @ left_prev[r]
                M = M + c
                if r != 't':
                    centre = centre + back(c, r)
            size += nrm(M)
            new[r] = back(M, r)
        cur, left_prev = new, left
        terms.append(cur)
        sizes.append(size)
        if tol and max(sizes[-2:]) <= tol*sizes[0]:
            return terms, centre
    assert not tol, 'loop series did not converge'
    return terms, centre

def total(terms):
    return sum(t[r] for t in terms for r in 'apt')

def rhs(m, s, Sig, Gam, lmax, tol, stol):
    G, S = props(m, s, Sig)
    std = loop(Gam, S)
    Sd = std
    for _ in range(60):
        terms, C = multiloop(Gam, G, S + G @ Sd @ G, lmax, tol, m.real)
        if lmax < 3:
            return Sd, terms, C
        tb = loop(C, G)
        new = std + tb + loop(Gam, G @ tb @ G)
        done = nrm(new - Sd) <= stol*nrm(new)
        Sd = new
        if done:
            return Sd, terms, C
    raise AssertionError('self-energy iteration did not converge')

def flow(m, lmax, tol, steps=20):
    Sig, Gam, h = np.zeros_like(m.G0(1.0)), m.V.copy(), 1.0/steps
    def f(s, a, b):
        Sd, terms, _ = rhs(m, s, a, b, lmax, tol, 1e-7)
        return Sd, total(terms)
    for k in range(steps):
        s = k*h
        a1, b1 = f(s, Sig, Gam)
        a2, b2 = f(s + h/2, Sig + h/2*a1, Gam + h/2*b1)
        a3, b3 = f(s + h/2, Sig + h/2*a2, Gam + h/2*b2)
        a4, b4 = f(s + h, Sig + h*a3, Gam + h*b3)
        Sig = Sig + h/6*(a1 + 2*a2 + 2*a3 + a4)
        Gam = Gam + h/6*(b1 + 2*b2 + 2*b3 + b4)
    return Gam, Sig

def berezin(G0, V):
    # Grassmann generators as anticommuting raising matrices; integral = top coefficient
    n = len(G0)
    up = sparse.csr_matrix([[0., 0.], [1., 0.]])
    gens, zs = [], np.ones(1)
    for k in range(2*n):
        A = sparse.kron(sparse.diags(zs, format='csr'), up, format='csr')
        gens.append(sparse.kron(A, sparse.identity(2**(2*n - k - 1), format='csr'), format='csr'))
        zs = np.kron(zs, [1., -1.])
    cb, c = gens[:n], gens[n:]
    dim = 4**n
    G0i = np.linalg.inv(G0)
    W = sparse.csr_matrix((dim, dim), dtype=G0.dtype)
    for a, b in zip(*np.nonzero(G0i)):
        W = W + G0i[a, b]*(cb[a] @ c[b])
    for a, b, e, d in zip(*np.nonzero(V)):
        if a < b and e < d:
            W = W + V[a, b, e, d]*(cb[a] @ cb[b] @ c[d] @ c[e])
    term = np.zeros(dim, dtype=G0.dtype)
    term[0] = 1
    v = term.copy()
    for k in range(1, n + 1):
        term = W @ term/k
        v = v + term
    v = v/v[-1]
    rows = [x.getrow(dim - 1) for x in c]
    R1 = sparse.vstack(rows).tocsr()
    R2 = sparse.vstack([rows[x] @ c[y] for x in range(n) for y in range(n)]).tocsr()
    G = np.zeros((n, n), dtype=v.dtype)
    G4 = np.zeros((n,)*4, dtype=v.dtype)
    for x in range(n):
        w = cb[x] @ v
        G[:, x] = -(R1 @ w)
        for y in range(n):
            G4[:, :, x, y] = (R2 @ (cb[y] @ w)).reshape(n, n)
    conn = G4 - np.einsum('ac,bd->abcd', G, G) + np.einsum('ad,bc->abcd', G, G)
    Gi = np.linalg.inv(G)
    Gam = np.einsum('ix,jy,xyuv,uk,vl->ijkl', Gi, Gi, conn, Gi, Gi, optimize=True)
    return Gam, G0i - Gi

# ---------- random four-mode model, G0(s) = G0 + s K, Gamma0 = g A ----------
rng = np.random.default_rng(7)
A = rng.normal(size=(4,)*4)
A = A - A.transpose(1, 0, 2, 3)
A = 0.5*(A - A.transpose(0, 1, 3, 2))
G0r = np.eye(4) + 0.2*rng.normal(size=(4, 4))
K = rng.normal(size=(4, 4))
H = 1e-20

def rmodel(g):
    return NS(V=g*A, G0=lambda s: G0r + s*K, dG0=lambda s: K, real=False)

def rel(x, y):
    return nrm(x - y)/nrm(y)

g = 0.015
m = rmodel(g)
Gam, gam, Sig = parquet(m, 0.0, 150, 1.0)
Gc, gc, Sc = parquet(m, 1j*H, 150, 1.0)
dGam, dSig = Gc.imag/H, Sc.imag/H
dgam = {r: gc[r].imag/H for r in 'apt'}
Gcx = props(m, 1j*H, Sc)[0]
G, S = props(m, 0.0, Sig)
dG = Gcx.imag/H
assert rel(S + G @ dSig @ G, dG) < 1e-11
assert rel(-Gam.transpose(0, 1, 3, 2), Gam) < 1e-11
assert rel(-gam['a'].transpose(0, 1, 3, 2), gam['t']) < 1e-10
P, Pd, Pc = pair(G, G, False), dpair(G, dG, False), pair(Gcx, Gcx, False)
Ctb, worst, outer_err = 0, 0, 0
for r in 'apt':
    Gm, I, dI = to(Gam, r), to(Gam - gam[r], r), to(dGam - dgam[r], r)
    assert rel(Gm @ P[r] @ I, to(gam[r], r)) < 1e-10
    one, cen = Gm @ Pd[r] @ Gm, Gm @ P[r] @ dI @ P[r] @ Gm
    worst = max(worst, rel(one + dI @ P[r] @ Gm + cen + Gm @ P[r] @ dI, to(dgam[r], r)))
    fixedI = np.linalg.solve(np.eye(16) - I @ Pc[r], I.astype(complex)).imag/H
    outer_err = max(outer_err, rel(one, fixedI))
    assert rel(one, to(dgam[r], r)) > 1e-3
    if r != 't':
        Ctb = Ctb + back(cen, r)
e_mid = rel(loop(Gam - gam['t'], dG) + loop(Ctb, G), dSig)
Sd, terms, _ = rhs(m, 0.0, Sig, Gam, 200, 1e-13, 1e-13)
e_loops = max(rel(sum(t[r] for t in terms), dgam[r]) for r in 'apt')
e_sig, e_std = rel(Sd, dSig), rel(loop(Gam, S), dSig)
assert max(worst, outer_err, e_mid, e_loops, e_sig) < 1e-9 and e_std > 1e-7
print(f'random model (dimensionless), g = {g}; relative errors vs complex step:')
print(f'  four-term vertex identity {worst:.1e}; one loop vs fixed-I derivative {outer_err:.1e}')
print(f'  summed loop series {e_loops:.1e} ({len(terms)} loops)')
print(f'  dSigma: L(I_t,dG)+L(C,G) {e_mid:.1e}; multiloop {e_sig:.1e}; L(Gam,S) only {e_std:.2e}')

def sizes(g):
    m = rmodel(g)
    Gam, _, Sig = parquet(m, 0.0, 80, 1.0)
    dGam = parquet(m, 1j*H, 80, 1.0)[0].imag/H
    Gx, Sx = berezin(G0r, m.V)
    G, S = props(m, 0.0, Sig)
    tb = loop(rhs(m, 0.0, Sig, Gam, 200, 1e-13, 1e-13)[2], G)
    out = [nrm(Gx - Gam), nrm(Sx - Sig), nrm(tb), nrm(tb - loop(Gx - Gam, S)),
           nrm(total(multiloop(Gam, G, S, 200, 1e-13, False)[0]) - dGam)]
    for l in range(1, 5):
        t = rhs(m, 0.0, Sig, Gam, l, None, 1e-13)[1]
        out += [nrm(total(t[-1:])), nrm(total(t) - dGam)]
    return np.array(out)

g1, g2 = 0.008, 0.004
ex = np.log(sizes(g1)/sizes(g2))/np.log(g1/g2)
assert np.all(np.abs(ex - np.array([4, 5, 4, 5, 3, 2, 3, 3, 4, 4, 5, 5, 6])) < 0.3)
print(f'exponents in g from g = {g1}, {g2}:')
print(f'  Berezin - PA: vertex {ex[0]:.2f}, self-energy {ex[1]:.2f}')
print(f'  tb {ex[2]:.2f}; tb - L(Gam_Berezin - Gam_PA, S) {ex[3]:.2f}; S-only error {ex[4]:.2f}')
print('  l-loop term, l=1..4:', ' '.join(f'{x:.2f}' for x in ex[5::2]))
print('  truncation error, l=1..4:', ' '.join(f'{x:.2f}' for x in ex[6::2]))

# ---------- symmetric Anderson level in a box of four Matsubara frequencies ----------
Delta, U, T = 0.010, 0.015, 0.002
nu = np.tile(np.pi*T*np.array([-3., -1., 1., 3.]), 2)
g0 = 1/(1j*(nu + Delta*np.sign(nu)))
w2 = 3*(np.pi*T)**2
REG = {'uniform': (lambda s: s + 0*nu, lambda s: 1 + 0*nu),
       'frequency': (lambda s: s*nu**2/(s*nu**2 + w2*(1 - s)),
                     lambda s: nu**2*w2/(s*nu**2 + w2*(1 - s))**2)}

def imodel(u, reg):
    V = np.zeros((8,)*4)
    for a, b, c in np.ndindex(4, 4, 4):
        d = a + b - c
        if 0 <= d < 4:
            V[a, 4 + b, c, 4 + d] = V[4 + b, a, 4 + d, c] = -u*T
            V[4 + b, a, c, 4 + d] = V[a, 4 + b, 4 + d, c] = u*T
    th, dth = REG[reg]
    return NS(V=V, G0=lambda s: np.diag(g0*th(s)), dG0=lambda s: np.diag(g0*dth(s)), real=True)

EL = (2, 6, 2, 6)  # up and down, all frequencies pi T
ueff = lambda X: -X[EL].real/T
print(f'Anderson box: Delta = {Delta} Ha, U = {U} Ha, T = {T} Ha, pi T = {np.pi*T:.6f} Ha')
print(f'  |G0(pi T)| = {abs(g0[2]):.3f}, |G0(3 pi T)| = {abs(g0[3]):.3f} 1/Ha; '
      f'U T sum|G0|^2 = {U*T*np.sum(abs(g0[:4])**2):.4f}')
mf = imodel(U, 'frequency')
Gpa, gpa, Spa = parquet(mf, 1.0, 250, 0.5)
Gx, Sx = berezin(mf.G0(1.0), mf.V)
print(f'PA: U_eff = {ueff(Gpa):.7f} Ha = {ueff(Gpa)*EV:.5f} eV; '
      f'Im Sigma = {Spa[2, 2].imag:.5e} Ha = {Spa[2, 2].imag*EV:.5e} eV')
print('  channel parts a,p,t of U_eff:', ' '.join(f'{ueff(gpa[r]):.7f}' for r in 'apt'), 'Ha')
print(f'Berezin (box model): U_eff = {ueff(Gx):.7f} Ha; Im Sigma = {Sx[2, 2].imag:.5e} Ha')
h = 1e-4
Gp, _, Sp = parquet(mf, 1 + h, 250, 0.5)
Gn, _, Sn = parquet(mf, 1 - h, 250, 0.5)
Sd, terms, _ = rhs(mf, 1.0, Spa, Gpa, 300, 1e-10, 1e-10)
assert rel(total(terms), (Gp - Gn)/(2*h)) < 1e-6 and rel(Sd, (Sp - Sn)/(2*h)) < 1e-6
print('dU_eff/ds at s=1, frequency regulator, by loop order (Ha):')
print('  l=1..3:', ' '.join(f'{ueff(total([t])):.4e}' for t in terms[:3]))
print('  l=4..6:', ' '.join(f'{ueff(total([t])):.4e}' for t in terms[3:6]))
print(f'  sum of {len(terms)} loops {ueff(total(terms)):.6e}; finite difference '
      f'{ueff((Gp - Gn)/(2*h)):.6e}')
scale = nrm(Gpa - mf.V)
res = {}
print('integrated flow: U_eff (Ha), Im Sigma (Ha), |Gam-Gam_PA|/|Gam_PA-Gam0|')
for reg in REG:
    for l, tol in [(1, None), (2, None), (3, None), (4, None), (300, 1e-7)]:
        Gf, Sf = flow(imodel(U, reg), l, tol)
        res[reg, l] = Gf
        name = 'converged' if tol else f'l={l}'
        print(f'  {reg:9s} {name:9s} {ueff(Gf):.7f} {Sf[2, 2].imag:.5e} {nrm(Gf - Gpa)/scale:.2e}')
        if tol:  # tolerance set by RK4 with 20 steps
            assert nrm(Gf - Gpa) < 1e-4*scale and rel(Sf, Spa) < 1e-4
    assert nrm(res[reg, 1] - Gpa) > 1e-2*scale
d1 = nrm(res['uniform', 1] - res['frequency', 1])/scale
dinf = nrm(res['uniform', 300] - res['frequency', 300])/scale
assert d1 > 10*dinf and d1 > 1e-4
print(f'regulator spread (same norm): one loop {d1:.2e}, converged {dinf:.1e}')

def nested(m, s):
    # third-order nested diagrams on bare lines: value, outer and inner derivative
    G, Gd = m.G0(s), m.dG0(s)
    P, Pd = pair(G, G, True), dpair(G, Gd, True)
    V = {r: to(m.V, r) for r in 'apt'}
    out = []
    for Pin, Pout in [(P, P), (P, Pd), (Pd, P)]:
        two = {r: back(V[r] @ Pin[r] @ V[r], r) for r in 'apt'}
        tot = sum(two.values())
        full = sum(back(to(tot - two[r], r) @ Pout[r] @ V[r]
                        + V[r] @ Pout[r] @ to(tot - two[r], r), r) for r in 'apt')
        out.append((full, ueff(back(to(two['p'], 'a') @ Pout['a'] @ V['a'], 'a'))))
    return out

xs, ws = np.polynomial.legendre.leggauss(24)
us = 0.001
for reg in REG:
    mm = imodel(U, reg)
    D, D1 = nested(mm, 1.0)[0]
    vals = [nested(mm, 0.5*(x + 1)) for x in xs]
    kept = sum(0.5*w*v[1][0] for w, v in zip(ws, vals))
    kept1 = sum(0.5*w*v[1][1] for w, v in zip(ws, vals))
    miss = sum(0.5*w*v[2][0] for w, v in zip(ws, vals))
    assert rel(kept + miss, D) < 1e-10
    if reg == 'uniform':
        assert rel(kept, 0.5*D) < 1e-10
        print(f'third order, part of U_eff: all nested {ueff(D):.5e} Ha; p inside a {D1:.5e} Ha')
    else:
        assert rel(kept, 0.5*D) > 1e-3
    gap = [parquet(imodel(u, reg), 1.0, 120, 0.5)[0] - flow(imodel(u, reg), 1, None)[0]
           for u in (us, -us)]
    odd = 0.5*(gap[0] - gap[1])*(U/us)**3  # odd part in U removes the fourth order
    assert rel(odd, miss) < 0.02
    print(f'  {reg}: one-loop weight, p inside a {kept1/D1:.5f}; all nested {ueff(kept)/ueff(D):.5f}')
    print(f'  {reg}: missing part {ueff(miss):.5e} Ha; flows at U=+-{us} Ha scaled {ueff(odd):.5e} Ha')
print('ALL CHECKS PASSED')
```

It prints:

```
random model (dimensionless), g = 0.015; relative errors vs complex step:
  four-term vertex identity 3.0e-16; one loop vs fixed-I derivative 3.5e-16
  summed loop series 6.1e-16 (14 loops)
  dSigma: L(I_t,dG)+L(C,G) 2.0e-16; multiloop 2.0e-16; L(Gam,S) only 1.14e-04
exponents in g from g = 0.008, 0.004:
  Berezin - PA: vertex 4.01, self-energy 4.99
  tb 3.99; tb - L(Gam_Berezin - Gam_PA, S) 4.97; S-only error 3.00
  l-loop term, l=1..4: 1.99 2.98 3.97 4.95
  truncation error, l=1..4: 2.98 3.99 4.96 5.94
Anderson box: Delta = 0.01 Ha, U = 0.015 Ha, T = 0.002 Ha, pi T = 0.006283 Ha
  |G0(pi T)| = 61.413, |G0(3 pi T)| = 34.663 1/Ha; U T sum|G0|^2 = 0.2984
PA: U_eff = 0.0213604 Ha = 0.58125 eV; Im Sigma = -6.81309e-04 Ha = -1.85393e-02 eV
  channel parts a,p,t of U_eff: 0.0053859 0.0009751 -0.0000005 Ha
Berezin (box model): U_eff = 0.0215787 Ha; Im Sigma = -6.84818e-04 Ha
dU_eff/ds at s=1, frequency regulator, by loop order (Ha):
  l=1..3: 4.2659e-02 6.9561e-03 -1.0547e-03
  l=4..6: -2.2730e-03 -1.4286e-03 -4.4939e-04
  sum of 28 loops 4.445591e-02; finite difference 4.445591e-02
integrated flow: U_eff (Ha), Im Sigma (Ha), |Gam-Gam_PA|/|Gam_PA-Gam0|
  uniform   l=1       0.0216083 -6.66220e-04 8.00e-02
  uniform   l=2       0.0217412 -6.99650e-04 2.51e-02
  uniform   l=3       0.0215470 -6.86865e-04 1.41e-02
  uniform   l=4       0.0214284 -6.84382e-04 5.99e-03
  uniform   converged 0.0213604 -6.81308e-04 3.97e-07
  frequency l=1       0.0211842 -6.62097e-04 7.30e-02
  frequency l=2       0.0215939 -6.86281e-04 1.84e-02
  frequency l=3       0.0215166 -6.86600e-04 1.21e-02
  frequency l=4       0.0214177 -6.83856e-04 5.25e-03
  frequency converged 0.0213601 -6.81294e-04 1.76e-05
regulator spread (same norm): one loop 2.96e-02, converged 1.7e-05
third order, part of U_eff: all nested -9.22950e-04 Ha; p inside a -4.69982e-04 Ha
  uniform: one-loop weight, p inside a 0.50000; all nested 0.50000
  uniform: missing part -4.61475e-04 Ha; flows at U=+-0.001 Ha scaled -4.61014e-04 Ha
  frequency: one-loop weight, p inside a 0.70215; all nested 0.88009
  frequency: missing part -1.10667e-04 Ha; flows at U=+-0.001 Ha scaled -1.10125e-04 Ha
ALL CHECKS PASSED
```
